# The Split-Off Edge Mass in the Six-Band Model of Silicon

## Problem

The valence top of silicon is built from three orbital states, $X$, $Y$ and $Z$, each with two spin directions. Spin-orbit coupling splits these six states at zero wavevector into four upper states and a split-off pair lying $\Delta$ lower. Let $a=\hbar^2/(2m_0)=38.1$ meV nm², where $m_0$ is the free-electron mass, and measure electron energy from the valence top. The six-band model is

$$H=h(\mathbf k)\otimes 1+\frac{\Delta}{3}\,(\mathbf L\cdot\boldsymbol\sigma-1),$$

where $h$ is a real symmetric $3\times3$ matrix acting on the orbitals,

$$h_{ii}=-a\left[\gamma_1k^2+2\gamma_2(3k_i^2-k^2)\right],\qquad h_{ij}=-6a\gamma_3k_ik_j\quad(i\neq j).$$

The $\boldsymbol\sigma$ are Pauli matrices, and $\mathbf L$ are the angular-momentum matrices for $L=1$ in the Cartesian basis, $(L_k)_{ij}=-i\epsilon_{kij}$. The parameters $\gamma_1,\gamma_2,\gamma_3$ do not depend on $\mathbf k$ and are the same for all six states. Strain and electric fields are absent.

Take rough silicon values: $\gamma_1=4.3$, $\gamma_2=0.34$, $\gamma_3=1.45$ and $\Delta=44$ meV.

(a) Find the hole mass at the split-off edge and its dependence on direction.

(b) Find how far from the edge this mass can be used.

(c) Estimate the error made by giving all six states the same parameters.

## First estimate by scaling

Every element of $h$ is $ak^2$ times a combination of the $\gamma$'s. For small $k$ the leading shift of the split-off level is the expectation value of $h$ in the split-off states, which do not depend on the size of $\Delta$. The inverse mass $m_0/m_{so}$ is therefore linear in the $\gamma$'s and independent of $\Delta$.

If $\gamma_2=\gamma_3=0$, then $h=-a\gamma_1k^2$ times the unit matrix, and the inverse mass is $\gamma_1$. The other two parameters could change this. An expectation value must lie between the extreme eigenvalues of $h$, which limits the change:

- Along [001], $h$ is diagonal. The eigenvalues of $-h/(ak^2)$ are $\gamma_1+4\gamma_2=5.66$ and, twice, $\gamma_1-2\gamma_2=3.62$. The mass lies between $0.18\,m_0$ and $0.28\,m_0$.
- Along [111], each $k_i^2=k^2/3$, so $-h/(ak^2)$ has $\gamma_1$ on the diagonal and $2\gamma_3$ elsewhere. Its eigenvalues are $\gamma_1+4\gamma_3=10.1$ and, twice, $\gamma_1-2\gamma_3=1.4$. The mass lies between $0.10\,m_0$ and $0.71\,m_0$.

The estimate is thus $m_{so}\sim m_0/\gamma_1$, uncertain by a factor of two to three along [111]. Along [110] the eigenvalues are $\gamma_1+\gamma_2\pm3\gamma_3=8.99$ and $0.29$, and $\gamma_1-2\gamma_2=3.62$, so the bound is much wider, from $0.11\,m_0$ to $3.4\,m_0$.

The edge mass should fail when the kinetic energy becomes comparable with $\Delta$. Setting $a\gamma_1k_0^2=\Delta$ gives

$$k_0=\sqrt{\frac{44}{38.1\times4.3}}\ \text{nm}^{-1}\approx0.52\ \text{nm}^{-1}.$$

## Solution within the model

### The states at zero wavevector

With $\mathbf J=\mathbf L+\boldsymbol\sigma/2$, squaring gives $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$. This is $1$ for the four states with $J=3/2$ and $-2$ for the two with $J=1/2$. Their energies are $0$ and $\tfrac{\Delta}{3}(-2-1)=-\Delta$.

The split-off pair can be written, for spin $s$ up or down, as

$$|\Psi_s\rangle=\frac1{\sqrt3}\sum_i|i\rangle\,\sigma_i|s\rangle .$$

These states are orthonormal because $\sum_i\sigma_i\sigma_i=3$. To verify that they belong to $J=1/2$, apply $\mathbf L\cdot\boldsymbol\sigma$. Apart from the factor $1/\sqrt3$, the spin operator multiplying $|i\rangle$ becomes

$$-i\sum_{kj}\epsilon_{kij}\,\sigma_k\sigma_j .$$

Insert $\sigma_k\sigma_j=\delta_{kj}+i\sum_l\epsilon_{kjl}\sigma_l$. The first term vanishes because $\epsilon_{kik}=0$. The second gives

$$\sum_{kjl}\epsilon_{kij}\epsilon_{kjl}\sigma_l=-\sum_{kjl}\epsilon_{kij}\epsilon_{klj}\sigma_l=-2\sigma_i,$$

since $\sum_{kj}\epsilon_{kij}\epsilon_{klj}=2\delta_{il}$. The eigenvalue is $-2$, as required.

### The edge mass

To first order in $h$, the split-off pair is governed by

$$\langle\Psi_s|h|\Psi_{s'}\rangle=\frac13\sum_{ij}h_{ij}\langle s|\sigma_i\sigma_j|s'\rangle .$$

In the product $\sigma_i\sigma_j=\delta_{ij}+i\sum_l\epsilon_{ijl}\sigma_l$ the second term is antisymmetric in $i$ and $j$. Summed with the symmetric $h_{ij}$ it gives zero. Only the trace remains:

$$\langle\Psi_s|h|\Psi_{s'}\rangle=\frac{\operatorname{tr}h}{3}\,\delta_{ss'} .$$

In the trace, $\gamma_2$ is multiplied by $\sum_i(3k_i^2-k^2)=3k^2-3k^2=0$, while $\gamma_3$ appears only off the diagonal. Hence $\operatorname{tr}h=-3a\gamma_1k^2$ and

$$E_{so}=-\Delta-a\gamma_1k^2+O(k^4).$$

The energy of a hole below the edge is $\hbar^2k^2/(2m_{so})=ak^2\,m_0/m_{so}$. Comparison gives

$$\boxed{m_{so}=\frac{m_0}{\gamma_1}=\frac{m_0}{4.3}\approx0.23\,m_0}$$

in every direction. Two properties of the split-off states produce this. They contain $X$, $Y$ and $Z$ with equal weight, which removes $\gamma_2$. The spin factors attached to two different orbitals make the $ij$ and $ji$ contributions cancel, which removes $\gamma_3$.

The same trace connects this mass to the upper bands. Over all six states, $h\otimes1$ has trace $2\operatorname{tr}h$. The split-off pair takes $2\operatorname{tr}h/3$, leaving $4\operatorname{tr}h/3$ for the four upper states. Their mean energy is $\operatorname{tr}h/3=-a\gamma_1k^2$. The heavy and light bands are each doubly degenerate, so in any one direction

$$\frac12\left(\frac{m_0}{m_{hh}}+\frac{m_0}{m_{lh}}\right)=\gamma_1=\frac{m_0}{m_{so}} .$$

### The range of the edge mass

The next term comes from coupling to the four upper states $|u\rangle$, which all lie $\Delta$ above the pair. The second-order energy denominator is $-\Delta$ for each, so the sum over them can be done by closure, $\sum_u|u\rangle\langle u|=1-\sum_s|\Psi_s\rangle\langle\Psi_s|$. The matrix $h^2$ is also symmetric, so its average in the pair is $\operatorname{tr}h^2/3$. Therefore

$$E^{(2)}=-\frac1\Delta\left[\frac{\operatorname{tr}h^2}{3}-\left(\frac{\operatorname{tr}h}{3}\right)^2\right].$$

Write $h=-a(\gamma_1k^2+t)$, where $t$ has zero trace. The bracket becomes $a^2\operatorname{tr}t^2/3$. With $S=k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2$ and $\sum_ik_i^4=k^4-2S$, the diagonal elements of $t$ contribute

$$4\gamma_2^2\sum_i(3k_i^2-k^2)^2=4\gamma_2^2\left[9(k^4-2S)-6k^4+3k^4\right]=24\gamma_2^2k^4-72\gamma_2^2S .$$

Each off-diagonal element $6\gamma_3k_ik_j$ occurs twice, contributing $72\gamma_3^2S$. Dividing the sum by three,

$$E^{(2)}=-\frac{8a^2}{\Delta}\left[\gamma_2^2k^4+3(\gamma_3^2-\gamma_2^2)S\right].$$

Define the energy mass $m_E$ by setting the hole energy below the split-off edge equal to $ak^2m_0/m_E$. Then

$$\frac{m_0}{m_E}=\gamma_1+Bk^2+\dots,\qquad B=\frac{8a}{\Delta}\left[\gamma_2^2+3(\gamma_3^2-\gamma_2^2)\frac{S}{k^4}\right].$$

The upper bands push the split-off band down, so the hole mass falls away from the edge. The prefactor is $8\times38.1/44=6.93$ nm². Along [001], $S=0$ and $B=6.93\times0.34^2=0.80$ nm². Along [111], $S/k^4=1/3$ and $B=6.93\times1.45^2=14.6$ nm². Along [110], $S/k^4=1/4$ and $B=11.1$ nm².

The quartic energy reaches one tenth of the parabolic energy at $k_{10}=\sqrt{0.1\gamma_1/B}$. The last column below gives $m_E$ at one thermal energy, $k_BT=25.9$ meV at 300 K, below the split-off edge. It was found by numerical diagonalization of $H$, with $k$ adjusted to reach that energy.

| Direction | $k_{10}$ (nm⁻¹) | $a\gamma_1k_{10}^2$ (meV) | $m_E/m_0$ at $k_BT$ |
|---|---:|---:|---:|
| [001] | 0.73 | 88 | 0.226 |
| [110] | 0.20 | 6.3 | 0.177 |
| [111] | 0.17 | 4.8 | 0.164 |

Diagonalization at $k_{10}$ gives hole energies 11.1, 10.2 and 10.7 per cent above the parabolic values in these three directions, close to the 10 per cent from the quartic term. Along [111] the higher terms are small. Along [001] the agreement is partly a cancellation: the series in $2\gamma_2ak^2/\Delta$ converges only below $1/3$, this quantity is 0.32 at $k_{10}$, and the $k^6$ term (+3.2 per cent) is largely offset by the next two terms (−1.0 and −1.6 per cent). At $k_BT$, the energy mass is 3, 24 and 30 per cent below the edge mass. This criterion concerns the energy only. The slope and the curvature along $\mathbf k$ depart faster, since the quartic term enters their inverse masses as $2Bk^2$ and $6Bk^2$. At $k_{10}$ the inverse velocity mass is about 21 per cent above $\gamma_1$, and the inverse curvature mass is 50 to 70 per cent above it. The density of states of the band is 14 per cent below the parabolic value 5 meV from the edge and about 40 per cent below it at $k_BT$.

In the opposite limit, $ak^2$ times the differences between the eigenvalues of $-h/(ak^2)$ greatly exceeds $\Delta$. Spin-orbit coupling is then a small correction, and the lowest band follows the lowest eigenvalue of $h$. Its mass tends to $m_0/5.66=0.18\,m_0$ along [001] and $m_0/10.1=0.10\,m_0$ along [111]. This is a limit of the model; a real band need not follow it so far from the zone centre.

### Unequal distances to the remote bands

The parameters in $h$ contain the effect of bands outside the six. Suppose these remote states lie at one energy $G$ above the valence top and have no spin-orbit splitting. The free-electron term raises each valence energy by $ak^2$, while coupling to the remote states lowers the average by $aRk^2$. Thus $-\gamma_1=1-R$, or $R=\gamma_1+1=5.3$.

Seen from the split-off edge, the remote states are at distance $G+\Delta$. Second-order coupling is inversely proportional to distance, so $R$ is multiplied by $G/(G+\Delta)$. With real orbitals the remote contribution to $h$ stays symmetric, and the trace argument still applies:

$$\frac{m_0}{m_{so}}=(\gamma_1+1)\frac{G}{G+\Delta}-1 .$$

For a rough gap $G=3.4$ eV this is $5.3\times3400/3444-1=4.23$. The mass is $0.236\,m_0$, which is 1.6 per cent above $m_0/\gamma_1$. This figure depends on the assumption of one unsplit remote level. In silicon the p-like conduction level near 3.4 eV has its own spin-orbit splitting of roughly 30 to 35 meV, and the split-off pair couples only to its upper four states. Including this raises the correction to about 2 per cent.

## Comparison of the estimate and the solution

Scaling gave the right combination, $m_0/\gamma_1$, but could not exclude a change by $\gamma_2$ and $\gamma_3$. At the edge the equal orbital weights remove $\gamma_2$, and the spin factors remove $\gamma_3$. Away from the edge both parameters return through $B$, and this is why the single scale $k_0=0.52$ nm⁻¹ is a poor guide to the range. Combining the definitions of $k_{10}$, $B$ and $k_0$ along [111] gives

$$\frac{k_{10}}{k_0}=\sqrt{\frac{0.1\,\gamma_1^2}{8\gamma_3^2}}=0.33 .$$

Along [001], $\gamma_3$ is replaced by $\gamma_2$ and the ratio is 1.4. The range depends on the traceless part $t$ of $h$, which scaling with $\gamma_1$ alone does not see.

A 5 nm channel with hard walls normal to [001] shows the favourable direction. At zero in-plane wavevector, $h$ contains only $k_z^2$ times a constant matrix. The envelope $\sin(\pi z/W)$, with $W$ the channel width, satisfies the wall conditions for all six components, so the lowest split-off level has the bulk energy at $k_z=\pi/W=0.628$ nm⁻¹. The edge mass gives a confinement energy of $38.1\times4.3\times0.628^2\approx65$ meV. Diagonalization gives 70 meV, 8 per cent more. The parabola remains useful although 65 meV exceeds $\Delta$, because $\gamma_2$ is small. This result concerns the subband edge and does not give the in-plane mass.

For real silicon the parameters above are typical, though rounded. Heating also reduces the remote gap. As a trial value, take a fall of 0.1 eV, put all of it into the energy denominators and hold the matrix elements fixed. The corrected mass then changes from $0.236\,m_0$ to $0.228\,m_0$, a fall of 3.6 per cent. This shows how sensitive the mass is to the gap; it does not predict the temperature dependence, because lattice vibrations shift the gap in ways this model leaves out. Both remote-band corrections are smaller than the 24 to 30 per cent fall of the energy mass at $k_BT$ along [110] and [111]. For non-degenerate holes, a state at the split-off edge has $e^{-\Delta/k_BT}=0.18$ of the occupation of a state at the valence top at 300 K. The share of all holes in the split-off band also depends on the densities of states. Strained channels and strong gate fields need their own calculation. In germanium, $\Delta$ is roughly a third of the direct gap; the distance to the nearest conduction state at zero wavevector then changes too much for $m_0/\gamma_1$ to be a safe split-off mass.
